## Appendix: Largest square and loop stability as one noise margin

**Conventions.** Inverter 1 turns its input $u$ into the output $y=f_1(u)$, and inverter 2 turns its input $w$ into $x=f_2(w)$. Both transfer curves are continuous, bounded and nonincreasing, and are defined for all inputs. A vertical segment is allowed; on it, $y=f(u)$ means that $(u,y)$ lies on the curve. Derivatives are used where the slopes are finite and continuous.

The loop stores $x$ low and $y$ high. Two equal series sources $v\ge 0$ attack this state by raising the low input and lowering the high one:
$$u=x+v,\qquad w=y-v .$$
The butterfly plot has horizontal coordinate $X$ and vertical coordinate $Y$. Curve 1 is the set of points $(u,f_1(u))$, and curve 2 is the set of points $(f_2(w),w)$.

### Problem 1. Noise as a chord

Show that each static solution of the loop with noise $v$ corresponds to a pair of points, one on each curve, separated by $(v,v)$.

**Solution.** A static solution satisfies $y=f_1(x+v)$ and $x=f_2(y-v)$. Hence $A=(x+v,\,y)$ lies on curve 1, $B=(x,\,y-v)$ lies on curve 2, and
$$A-B=(v,v).$$
Conversely, given such a pair, set $x=X_B$ and $y=Y_A$. Then $u=X_A=x+v$ and $w=Y_B=y-v$, so both loop equations hold.

Both points lie on one line $Y-X=s$. Along curve 1, traversed toward larger $X$ and smaller $Y$, the quantity $Y-X$ decreases strictly and takes all real values; the same holds for curve 2. Each line therefore meets each curve once, at $A(s)$ and $B(s)$. With the gap
$$g(s)=X_A(s)-X_B(s),$$
the static solutions are the roots of $g(s)=v$. The gap is continuous, because $X_A$ and $X_B$ are.

### Problem 2. The chord as a square

Let the attacked lobe be the region between the curves for $s_m\le s\le s_h$, where $g(s_m)=g(s_h)=0$, $g>0$ in between, and $g<0$ just outside. Let the critical noise $v_c$ be the largest $v$ with a static solution in this interval of $s$. Show that $v_c$ is the side of the largest axis-parallel square in the lobe.

**Solution.** By Problem 1, $v_c=\max g$ over the lobe.

*No square is larger.* The lower-left and upper-right corners of a square of side $\ell$ share one line $Y-X=s$. If the square is in the lobe, both corners lie between $B(s)$ and $A(s)$, so $\ell\le g(s)\le v_c$.

*A square of side $v_c$ fits.* Let $g(s^*)=v_c$, and take the square with opposite corners $B(s^*)$ and $A(s^*)$. Let $P$ be a point of it, on the line $Y-X=s'$. If $P$ lay below $B(s')$ on this line, then $B(s')$ would exceed $B(s^*)$ in both coordinates, which a nonincreasing curve forbids. In the same way, $P$ cannot lie above $A(s')$. So $P$ is between the curves and $g(s')\ge 0$. The values $s'$ covered by the square form an interval containing $s^*$. Since $g<0$ just outside the lobe, this interval cannot leave $[s_m,s_h]$, and the square is in the lobe.

### Problem 3. The slope condition

Find $g'(s)$, and deduce the condition on the slopes at the largest square.

**Solution.** On curve 1, $f_1(X_A)-X_A=s$. On curve 2, $X_B=f_2(X_B+s)$. Differentiation with respect to $s$ gives
$$X_A'=-\frac{1}{1-f_1'},\qquad X_B'=\frac{f_2'}{1-f_2'} .$$
Subtraction yields
$$g'(s)=\frac{f_1'f_2'-1}{(1-f_1')(1-f_2')} ,$$
with $f_1'$ taken at $u=X_A$ and $f_2'$ at $w=Y_B$. These are the actual inverter inputs under noise. The denominator is at least 1, because neither slope is positive.

The maximum of $g$ is positive while $g$ vanishes at both ends of the lobe, so the maximum is interior. There $g'=0$, and
$$f_1'(u)\,f_2'(w)=1 .$$

### Problem 4. Stability and merging

Let each output relax with the same time constant $\tau$:
$$\tau\dot x=f_2(y-v)-x,\qquad \tau\dot y=f_1(x+v)-y .$$
Assume that $g$ has a single stationary point $s^*$ inside the lobe, with $g''(s^*)<0$. Classify the solutions for $0<v<v_c$ and describe what happens as $v\to v_c$.

**Solution.** Small deviations from a static solution evolve with the rates
$$\lambda_\pm=\frac{-1\pm\sqrt{f_1'f_2'}}{\tau},$$
which are real because $f_1'f_2'\ge 0$. The solution is stable for $f_1'f_2'<1$ and unstable for $f_1'f_2'>1$. By Problem 3, these cases are $g'<0$ and $g'>0$.

The gap rises from zero to $v_c$ on $[s_m,s^*]$ and falls back to zero on $[s^*,s_h]$. So $g(s)=v$ has two roots in the lobe: an unstable one below $s^*$ and a stable one above it. Expanding $g$ to second order about $s^*$ gives, to leading order,
$$s_\pm\simeq s^*\pm\sqrt{\frac{2\,(v_c-v)}{|g''(s^*)|}} .$$
The two solutions merge at $v=v_c$, where $f_1'f_2'=1$ and $\lambda_+=0$. For $v>v_c$ the lobe holds no solution. The loop-stability margin and the side of the largest square are therefore the same voltage.

### Problem 5. Gap of a matched CMOS pair

Both inverters are identical, with supply $V$. Their n- and p-channel transistors have the same current factor $k$ and threshold magnitude $V_T$, where $0<V_T<V/2$. With gate overdrive $V_o>0$ and drain-source magnitude $V_d$, the model current is $k(V_oV_d-V_d^2/2)$ for $V_d\le V_o$ and $kV_o^2/2$ for $V_d\ge V_o$. It is zero for $V_o\le 0$. Find $g(s)$ and $v_c$.

**Solution.** For $u\le V_T$ the n-channel device is off and $f(u)=V$. For $V_T\le u<V/2$ the n-channel device is saturated and the p-channel device is not. With $p=V-f(u)$, current balance reads
$$\tfrac12(u-V_T)^2=(V-u-V_T)\,p-\tfrac12p^2 .$$
The root with $p\le V-u-V_T$ gives
$$f(u)=u+V_T+\sqrt{(V-2V_T)(V-2u)} .$$
At $u=V/2$ both devices saturate with equal currents, so the curve is vertical between the outputs $V/2-V_T$ and $V/2+V_T$. Exchanging the device types gives the rest: $f(V-u)=V-f(u)$.

By this symmetry, the partner of $A=(u,f(u))$ on the same slope-one line is $B=(V-f(u),\,V-u)$. Hence $g=u-p$ and $s=V-u-p$, or
$$u=\tfrac12(V-s+g),\qquad p=\tfrac12(V-s-g).$$
Inserting these in the current balance makes the terms in $g^2$ cancel:
$$g(s)=\frac{s(V-s)-V_T^2}{V-2V_T},\qquad V_T\le s\le V-V_T .$$
The vertical segment gives $g=s$ for $0\le s\le V_T$. The flat part gives $g=V-s$ for $s\ge V-V_T$. The lobe is thus $0\le s\le V$, and its single stationary point is $s^*=V/2$, where
$$v_c=\frac{V+2V_T}{4} .$$

There $u=V/4+v_c/2$ and $p=V/4-v_c/2$. Both inverters have the same slope $-m$ at their inputs, so Problem 3 gives $g'=(m-1)/(m+1)$, and for $V_T<s<V-V_T$
$$m=\frac{V-V_T-s}{s-V_T} .$$
At $s^*$ this is $m=1$: each inverter sits at a unity-gain point.

### Problem 6. The pair at 3.3 V

Take $V=$ 3.3 V and an assumed threshold magnitude $V_T=$ 0.6 V. Find the critical noise and the corners of the largest square. Then compare the two solutions in the lobe at $v=$ 1.0 V with the merged one.

**Solution.** The critical noise of the model pair is
$$v_c=\frac{V+2V_T}{4}=1.1250\ \text{V}.$$
The largest square has its upper-right corner at (1.3875 V, 3.0375 V) and its lower-left corner at (0.2625 V, 1.9125 V). Both coordinate differences equal $v_c$.

The noise 1.0 V lies between $V_T$ and $v_c$, so the quadratic part of $g$ applies and
$$s_\pm=\frac V2\pm\sqrt{(V-2V_T)(v_c-v)} .$$
The node voltages are $x=p=(V-s-v)/2$ and $y=V-x$, and the loop gain is $f_1'f_2'=m^2$.

| Solution | $v$ (V) | $s$ (V) | $x$ (V) | $y$ (V) | $f_1'f_2'$ |
|---|---|---|---|---|---|
| stable | 1.0000 | 2.1623 | 0.0688 | 3.2312 | 0.1184 |
| unstable | 1.0000 | 1.1377 | 0.5812 | 2.7188 | 8.4441 |
| merged | 1.1250 | 1.6500 | 0.2625 | 3.0375 | 1.0000 |

For $v>v_c$, a solution must lie outside the lobe. Reflection in the line $Y=X$ exchanges the two identical curves, so $g(-s)=-g(s)$, and the remaining root of $g(s)=v$ is $s=-(V+v)$. It has $u=V+v$ and $w=-v$, hence $x=V$ and $y=0$. Both slopes vanish there, so this solution is stable: beyond the critical noise, the one static state left is the opposite stored bit.